# Maximum Curvature of a Free Bilayer with Equal Moduli: test program

```python
# Result under test: a free bilayer with equal biaxial moduli has curvature
#   k = 6 * mismatch * film * substrate / (film + substrate)**3,
# largest at film = substrate / 2 when mismatch and substrate are fixed.
# film, substrate: thicknesses (nm); mismatch: excess free length of the film;
# k: curvature (1/nm), positive when the film side is convex.
# Elastic strain is total strain minus the free strain of the layer.
import numpy as np
from scipy.constants import giga, nano
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def curvature_formula(film, substrate, mismatch):
    return 6 * mismatch * film * substrate / (film + substrate) ** 3


def laminate(film, substrate, mismatch, modulus_ratio=1.0):
    """Solve zero force and zero moment by quadrature through the layers.
    Returns curvature, elastic strain at the top face, strain at the bottom."""
    points, weights = np.polynomial.legendre.leggauss(4)
    matrix, load = np.zeros((2, 2)), np.zeros(2)
    layers = [(0.0, substrate, 1.0, 0.0),
              (substrate, substrate + film, modulus_ratio, mismatch)]
    for low, high, modulus, free_strain in layers:
        for point, weight in zip(points, weights):
            z = (low + high) / 2 + point * (high - low) / 2
            factor = modulus * weight * (high - low) / 2
            basis = np.array([1.0, z])
            matrix += factor * np.outer(basis, basis)
            load += factor * free_strain * basis
    bottom, curvature = np.linalg.solve(matrix, load)
    top = bottom + curvature * (film + substrate) - mismatch
    return curvature, top, bottom


def best_film(function, low, high, tolerance=1e-7):
    found = minimize_scalar(lambda t: -function(t), bounds=(low, high),
                            method="bounded", options={"xatol": tolerance})
    return found.x


def disc_curvature(film, substrate, mismatch, radius, poisson, n_r=40):
    """Axisymmetric elasticity, biquadratic elements; curvature at the centre."""
    r_nodes = np.linspace(0, radius, 2 * n_r + 1)
    z_nodes = np.concatenate([np.linspace(0, substrate, 9),
                              np.linspace(substrate, substrate + film, 5)[1:]])
    n_z = len(z_nodes)
    stiff = np.full((3, 3), poisson) + (1 - 2 * poisson) * np.eye(3)
    elastic = np.zeros((4, 4))
    elastic[:3, :3] = stiff / ((1 + poisson) * (1 - 2 * poisson))
    elastic[3, 3] = 0.5 / (1 + poisson)
    points, weights = np.polynomial.legendre.leggauss(3)
    shape = [np.array([g * (g - 1) / 2, 1 - g * g, g * (g + 1) / 2])
             for g in points]
    slope = [np.array([g - 0.5, -2 * g, g + 0.5]) for g in points]
    rows, cols, values = [], [], []
    force = np.zeros(2 * len(r_nodes) * n_z)
    for i in range(0, len(r_nodes) - 1, 2):
        size_r = r_nodes[i + 2] - r_nodes[i]
        for j in range(0, n_z - 1, 2):
            size_z = z_nodes[j + 2] - z_nodes[j]
            nodes = ((i + np.arange(3))[:, None] * n_z
                     + j + np.arange(3)[None, :]).ravel()
            dofs = np.empty(18, dtype=int)
            dofs[0::2], dofs[1::2] = 2 * nodes, 2 * nodes + 1
            in_film = z_nodes[j + 1] > substrate
            free = mismatch * in_film * np.array([1.0, 1.0, 1.0, 0.0])
            local = np.zeros((18, 18))
            for p in range(3):
                r = r_nodes[i + 1] + points[p] * size_r / 2
                for q in range(3):
                    value = np.outer(shape[p], shape[q]).ravel()
                    d_r = np.outer(slope[p], shape[q]).ravel() * 2 / size_r
                    d_z = np.outer(shape[p], slope[q]).ravel() * 2 / size_z
                    strain = np.zeros((4, 18))
                    strain[0, 0::2] = d_r
                    strain[1, 0::2] = value / r
                    strain[2, 1::2] = d_z
                    strain[3, 0::2], strain[3, 1::2] = d_z, d_r
                    volume = weights[p] * weights[q] * r * size_r * size_z / 4
                    stress_map = strain.T @ elastic * volume
                    local += stress_map @ strain
                    force[dofs] += stress_map @ free
            rows.append(np.repeat(dofs, 18))
            cols.append(np.tile(dofs, 18))
            values.append(local.ravel())
    total = coo_matrix((np.concatenate(values),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(len(force), len(force))).tocsr()
    fixed = np.append(2 * np.arange(n_z), 1)  # axis stays on axis; one height
    keep = np.setdiff1d(np.arange(len(force)), fixed)
    move = np.zeros(len(force))
    move[keep] = spsolve(total[keep][:, keep].tocsc(), force[keep])
    probe = n_r // 2  # node at one quarter of the radius
    drop = move[1] - move[2 * probe * n_z + 1]
    return 2 * drop / r_nodes[probe] ** 2


def stretching_form(poisson):
    """Unit disc with height (a x^2 + b y^2)/2: relaxed stretching energy per
    area, over Young modulus times thickness, as a form in (a^2, b^2, a b)."""
    points, weights = np.polynomial.legendre.leggauss(8)
    radii, angles = (points + 1) / 2, 2 * np.pi * np.arange(16) / 16
    x = np.outer(radii, np.cos(angles)).ravel()
    y = np.outer(radii, np.sin(angles)).ravel()
    weight = np.repeat(weights * radii / 16, 16)  # weights sum to one
    zero = np.zeros_like(x)
    columns = []
    for i in range(4):
        for j in range(4 - i):
            if i + j == 0:
                continue
            d_x = i * x ** max(i - 1, 0) * y ** j
            d_y = j * x ** i * y ** max(j - 1, 0)
            columns += [[d_x, zero, d_y], [zero, d_y, d_x]]
    sources = [[x * x / 2, zero, zero], [zero, y * y / 2, zero],
               [zero, zero, x * y]]
    plane = np.array([[1, poisson, 0], [poisson, 1, 0],
                      [0, 0, (1 - poisson) / 2]]) / (1 - poisson ** 2)
    root = np.linalg.cholesky(plane).T

    def weighted(fields):
        return np.array([((root @ np.array(f)) * np.sqrt(weight)).ravel()
                         for f in fields]).T
    trial, source = weighted(columns), weighted(sources)
    answer = np.linalg.lstsq(trial, source, rcond=None)[0]
    rest = source - trial @ answer
    return rest.T @ rest / 2


# Inputs: chosen geometry and rough typical material values
substrate, mismatch, radius = 40.0, 0.003, 500.0
c11, c12, c44 = 129.0, 48.0, 67.0       # Ge, GPa
tin_c11, tin_c12 = 69.0, 29.0           # alpha-Sn, GPa
lattice_ge, lattice_sn = 0.566, 0.649   # nm
expansion_ge, expansion_sn = 5.9e-6, 4.7e-6  # 1/K
temperature_drop, surface_difference, burgers = 300.0, 0.1, 0.40
biaxial = c11 + c12 - 2 * c12 ** 2 / c11
tin_biaxial = tin_c11 + tin_c12 - 2 * tin_c12 ** 2 / tin_c11
poisson = c12 / (c11 + c12)
q11, q12 = c11 - c12 ** 2 / c11, c12 - c12 ** 2 / c11
poisson_110 = ((q11 + q12) / 2 - c44) / ((q11 + q12) / 2 + c44)
tin_fraction = mismatch * lattice_ge / (lattice_sn - lattice_ge)

# Curvature, top-face strain and growth law against layer equilibrium
for film in (0.5, 5.0, 10.0, 20.0, 40.0, 200.0):
    total = film + substrate
    k, top, bottom = laminate(film, substrate, mismatch)
    assert np.isclose(k, curvature_formula(film, substrate, mismatch), rtol=1e-9)
    expected_top = mismatch * substrate * (2 * film - substrate) / total ** 2
    assert abs(top - expected_top) < 1e-12
    step = 1e-3 * film
    growth = (laminate(film + step, substrate, mismatch)[0]
              - laminate(film - step, substrate, mismatch)[0]) / (2 * step)
    assert abs(growth + 6 * top / total ** 2) < 1e-5 * k / film

# Location, height, uniqueness and flatness of the maximum
optimum = best_film(lambda t: laminate(t, substrate, mismatch)[0], 0.1, 400)
peak = laminate(optimum, substrate, mismatch)[0]
assert abs(optimum / substrate - 0.5) < 1e-5
assert np.isclose(peak, 8 * mismatch / (9 * substrate), rtol=1e-9)
scan = np.array([laminate(t, substrate, mismatch)[0]
                 for t in np.geomspace(0.04, 4000, 400)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1
assert scan.max() <= peak * (1 + 1e-10)
side = [laminate((0.5 + d) * substrate, substrate, mismatch)[0] / peak
        for d in (-0.01, 0.01)]
assert abs((2 - sum(side)) / (2 * 0.01 ** 2) - 4 / 3) < 0.01
fixed_total = 1.5 * substrate
equal_film = best_film(
    lambda t: laminate(t, fixed_total - t, mismatch)[0], 1, fixed_total - 1)
assert abs(equal_film / fixed_total - 0.5) < 1e-5
equal_peak = laminate(equal_film, fixed_total - equal_film, mismatch)[0]

# A stress-free top face marks the optimum for unequal moduli too
unequal = {}
for ratio in (0.5, 2.0):
    thickness = best_film(
        lambda t: laminate(t, substrate, mismatch, ratio)[0], 1, 100)
    unequal[ratio] = thickness / substrate
    assert abs(laminate(thickness, substrate, mismatch, ratio)[1]) < 1e-5 * mismatch
    assert abs(unequal[ratio] - 0.5) > 0.05

# Full elasticity of the finite disc
disc_k = disc_curvature(optimum, substrate, mismatch, radius, poisson)
disc_optimum = best_film(
    lambda t: disc_curvature(t, substrate, mismatch, radius, poisson),
    10, 34, 0.02)
assert abs(disc_k / peak - 1) < 0.01       # finite radius over thickness
assert abs(disc_optimum / substrate - 0.5) < 0.02

# Large deflection: energy minimum against the closed forms
total = optimum + substrate
form = stretching_form(poisson)
for a, b in ((1.0, 1.0), (1.0, 0.3), (1.0, -0.5), (1.0, 0.0)):
    q = np.array([a * a, b * b, a * b])
    assert abs(q @ form @ q - (a * b) ** 2 / 384) < 1e-10


def relaxed_shape(disc_radius):
    """Two principal curvatures, relative to the linear curvature."""
    scale = disc_radius ** 4 * peak ** 2 * 24 * (1 - poisson ** 2) / total ** 2

    def energy(pair):
        a, b = pair
        q = np.array([a * a, b * b, a * b])
        bend = (a - 1) ** 2 + (b - 1) ** 2 + 2 * poisson * (a - 1) * (b - 1)
        return bend + scale * (q @ form @ q)
    found = minimize(energy, [1.05, 0.9], method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 2000})
    return found.x


def reduced_curvature(ratio):
    beta = (1 - ratio) * radius ** 4 * peak ** 2 / (16 * total ** 2)
    return brentq(lambda p: p + beta * p ** 3 - 1, 0, 1)


shape_factor = reduced_curvature(poisson)
assert np.allclose(relaxed_shape(radius), shape_factor, atol=1e-5)
critical_radius = np.sqrt(8 * total / (peak * (1 + poisson) ** 1.5))
below, above = relaxed_shape(0.9 * critical_radius), relaxed_shape(1.1 * critical_radius)
assert abs(below[0] - below[1]) < 1e-3
assert abs(above[0] - above[1]) > 0.1

# Other neglected effects
modulus_ratio = 1 + tin_fraction * (tin_biaxial / biaxial - 1)
modulus_optimum = best_film(
    lambda t: laminate(t, substrate, mismatch, modulus_ratio)[0], 1, 100)
thermal = tin_fraction * abs(expansion_sn - expansion_ge) * temperature_drop
skin_force = surface_difference / (biaxial * giga * nano)  # nm of strain


def surface_curvature(thickness):
    return 6 * skin_force / thickness ** 2


skin = 1e-4
assert np.isclose(laminate(skin, total, skin_force / skin)[0],
                  surface_curvature(total), rtol=1e-4)
surface_optimum = best_film(
    lambda t: laminate(t, substrate, mismatch)[0]
    + surface_curvature(t + substrate), 1, 100)


def dislocation_balance(thickness):
    shear = biaxial * (1 - poisson) / (2 * (1 + poisson))
    drive = biaxial * mismatch * thickness * burgers * 0.5
    tension = (shear * burgers ** 2 * (1 - poisson / 4)
               / (4 * np.pi * (1 - poisson)) * (np.log(thickness / burgers) + 1))
    return drive - tension


critical_film = brentq(dislocation_balance, 5, 1000)
assert critical_film > 40.0  # thickest film in the printed comparison
band = [brentq(lambda t: laminate(t, substrate, mismatch)[0] - 0.9 * peak, *ends)
        for ends in ((1, optimum), (optimum, 200))]

per_mm = 1e6  # from 1/nm to 1/mm
print(f"substrate thickness: {substrate:.0f} nm; disc radius: {radius:.0f} nm")
print(f"mismatch: {100 * mismatch:.2f} %; Sn fraction: {100 * tin_fraction:.1f} %")
print(f"rough Ge C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"rough alpha-Sn C11, C12: {tin_c11:.0f}, {tin_c12:.0f} GPa")
print(f"rough lattice constants Ge, Sn: {lattice_ge:.3f}, {lattice_sn:.3f} nm")
print(f"Ge biaxial modulus: {biaxial:.1f} GPa")
print(f"Poisson ratio along [100], [110]: {poisson:.3f}, {poisson_110:.3f}")
for film in (5.0, 10.0, 20.0, 40.0):
    k, top, bottom = laminate(film, substrate, mismatch)
    stoney = 6 * mismatch * film / substrate ** 2
    print(f"film {film:.0f} nm: curvature {k * per_mm:.2f} 1/mm, "
          f"radius {1e-3 / k:.2f} um")
    print(f"  top elastic strain {100 * top:.4f} %, Stoney/plate {stoney / k:.3f}")
print(f"best film thickness: {optimum:.3f} nm; ratio {optimum / substrate:.4f}")
print(f"maximum curvature: {peak * per_mm:.2f} 1/mm")
print(f"film range above 90 % of peak: {band[0]:.2f} to {band[1]:.2f} nm")
k, top, bottom = laminate(optimum, substrate, mismatch)
interface = bottom + k * substrate
print(f"stress at substrate bottom: {biaxial * bottom:.3f} GPa")
print(f"stress at interface, substrate side: {biaxial * interface:.3f} GPa")
print(f"stress at interface, film side: {biaxial * (interface - mismatch):.3f} GPa")
print(f"stress at film top: {abs(biaxial * top):.3f} GPa (magnitude)")
print(f"fixed total {fixed_total:.0f} nm: best film {equal_film:.2f} nm, "
      f"curvature {equal_peak * per_mm:.2f} 1/mm")
for ratio, value in unequal.items():
    print(f"film/substrate modulus {ratio:.1f}: best thickness ratio {value:.4f}")
print(f"finite-element centre curvature: {disc_k * per_mm:.2f} 1/mm")
print(f"finite-element best film: {disc_optimum:.2f} nm")
print(f"edge deflection of disc: {peak * radius ** 2 / 2:.2f} nm")
print(f"large-deflection loss of disc-average curvature, [100] Poisson: {100 * (1 - shape_factor):.2f} %")
print(f"large-deflection loss of disc-average curvature, [110] Poisson: "
      f"{100 * (1 - reduced_curvature(poisson_110)):.2f} %")
print(f"disc radius where axial symmetry fails (uniform-curvature model): {critical_radius / 1000:.2f} um")
print(f"GeSn/Ge modulus ratio: {modulus_ratio:.4f}; best film {modulus_optimum:.2f} nm")
print(f"rough expansion Ge, Sn: {expansion_ge * 1e6:.1f}, "
      f"{expansion_sn * 1e6:.1f} 1e-6/K; cooling {temperature_drop:.0f} K")
print(f"thermal mismatch / lattice mismatch: {100 * thermal / mismatch:.2f} %")
print(f"assumed surface-stress difference: {surface_difference:.1f} N/m")
print(f"surface curvature / peak: {100 * surface_curvature(total) / peak:.2f} %")
print(f"best film with aiding surface stress: {surface_optimum:.2f} nm")
print(f"Burgers length: {burgers:.2f} nm; critical film (rough estimate, varies with core term and shear modulus): {critical_film:.1f} nm")
print("done: every assertion held")
```

Output:

```
substrate thickness: 40 nm; disc radius: 500 nm
mismatch: 0.30 %; Sn fraction: 2.0 %
rough Ge C11, C12, C44: 129, 48, 67 GPa
rough alpha-Sn C11, C12: 69, 29 GPa
rough lattice constants Ge, Sn: 0.566, 0.649 nm
Ge biaxial modulus: 141.3 GPa
Poisson ratio along [100], [110]: 0.271, 0.026
film 5 nm: curvature 39.51 1/mm, radius 25.31 um
  top elastic strain -0.1778 %, Stoney/plate 1.424
film 10 nm: curvature 57.60 1/mm, radius 17.36 um
  top elastic strain -0.0960 %, Stoney/plate 1.953
film 20 nm: curvature 66.67 1/mm, radius 15.00 um
  top elastic strain 0.0000 %, Stoney/plate 3.375
film 40 nm: curvature 56.25 1/mm, radius 17.78 um
  top elastic strain 0.0750 %, Stoney/plate 8.000
best film thickness: 20.000 nm; ratio 0.5000
maximum curvature: 66.67 1/mm
film range above 90 % of peak: 11.16 to 34.61 nm
stress at substrate bottom: -0.141 GPa
stress at interface, substrate side: 0.235 GPa
stress at interface, film side: -0.188 GPa
stress at film top: 0.000 GPa (magnitude)
fixed total 60 nm: best film 30.00 nm, curvature 75.00 1/mm
film/substrate modulus 0.5: best thickness ratio 0.6777
film/substrate modulus 2.0: best thickness ratio 0.3660
finite-element centre curvature: 66.67 1/mm
finite-element best film: 20.00 nm
edge deflection of disc: 8.33 nm
large-deflection loss of disc-average curvature, [100] Poisson: 0.35 %
large-deflection loss of disc-average curvature, [110] Poisson: 0.46 %
disc radius where axial symmetry fails (uniform-curvature model): 2.24 um
GeSn/Ge modulus ratio: 0.9902; best film 20.09 nm
rough expansion Ge, Sn: 5.9, 4.7 1e-6/K; cooling 300 K
thermal mismatch / lattice mismatch: 0.25 %
assumed surface-stress difference: 0.1 N/m
surface curvature / peak: 1.77 %
best film with aiding surface stress: 19.65 nm
Burgers length: 0.40 nm; critical film (rough estimate, varies with core term and shear modulus): 44.4 nm
done: every assertion held
```
